# Spin-Summed Auger Matrix Element and Cancellation of the Same-Spin Channel: a numerical check

```python
"""Spin-summed Auger matrix element from antisymmetrised two-electron states.

Result under test, with D = <f1 f2|V|i1 i2> and X = <f1 f2|V|i2 i1>:
    S = sum over all spins of |M|^2 = 4 (|D|^2 + |X|^2 - Re(conj(D) X)),
    parallel-spin part = 2 |D - X|^2, which vanishes when D = X.
i1, i2: initial conduction orbitals; f1: empty valence orbital;
f2: high conduction orbital; V: spin-independent interaction.
The worked example is a two-band model with all wave vectors on one line.
Energies are in eV, lengths in nm, wave numbers in 1/nm.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# ---------- explicit two-electron determinants on a small grid ----------
rng = np.random.default_rng(7)
n_sites = 8
sites = np.arange(n_sites) - (n_sites - 1) / 2
distance = np.abs(sites[:, None] - sites[None, :])
long_range = np.exp(-0.3 * distance) / (distance + 1.0)
contact = np.eye(n_sites)
spinors = np.eye(2)


def determinant(orb_a, spin_a, orb_b, spin_b):
    a = np.kron(orb_a, spinors[spin_a])
    b = np.kron(orb_b, spinors[spin_b])
    return (np.kron(a, b) - np.kron(b, a)) / np.sqrt(2)


def two_body_diagonal(interaction):
    return np.kron(interaction, np.ones((2, 2))).ravel()


def direct_exchange(f1, f2, i1, i2, interaction):
    direct = (f1.conj() * i1) @ interaction @ (f2.conj() * i2)
    exchange = (f1.conj() * i2) @ interaction @ (f2.conj() * i1)
    return direct, exchange


def spin_sum(direct, exchange):
    return 4 * (abs(direct)**2 + abs(exchange)**2
                - (np.conj(direct) * exchange).real)


def determinant_channels(f1, f2, i1, i2, interaction):
    """Parallel and opposite sums from determinants; also all amplitudes."""
    diagonal = two_body_diagonal(interaction)
    parallel, opposite, amplitudes = 0.0, 0.0, {}
    for s1, s2, t1, t2 in itertools.product((0, 1), repeat=4):
        final = determinant(f1, t1, f2, t2)
        initial = determinant(i1, s1, i2, s2)
        amp = np.vdot(final, diagonal * initial)
        amplitudes[s1, s2, t1, t2] = amp
        if s1 == s2:
            parallel += abs(amp)**2
        else:
            opposite += abs(amp)**2
    return parallel, opposite, amplitudes


raw = rng.normal(size=(n_sites, 4)) + 1j * rng.normal(size=(n_sites, 4))
i1, i2, f1, f2 = np.linalg.qr(raw)[0].T
D, X = direct_exchange(f1, f2, i1, i2, long_range)
par, opp, amps = determinant_channels(f1, f2, i1, i2, long_range)
for (s1, s2, t1, t2), amp in amps.items():
    expected = D * (t1 == s1) * (t2 == s2) - X * (t1 == s2) * (t2 == s1)
    assert abs(amp - expected) < 1e-12
assert abs(par - 2 * abs(D - X)**2) < 1e-12
assert abs(opp - 2 * (abs(D)**2 + abs(X)**2)) < 1e-12
assert abs(par + opp - spin_sum(D, X)) < 1e-12

# total-spin decomposition from spatially symmetric and antisymmetric pairs
spatial_v = long_range.ravel()
spin_resolved = []
for sign in (1, -1):
    pair_i = (np.kron(i1, i2) + sign * np.kron(i2, i1)) / np.sqrt(2)
    pair_f = (np.kron(f1, f2) + sign * np.kron(f2, f1)) / np.sqrt(2)
    spin_resolved.append(abs(np.vdot(pair_f, spatial_v * pair_i))**2)
assert abs(spin_resolved[0] + 3 * spin_resolved[1] - par - opp) < 1e-12

# counting: projector on all initial pairs against half the ordered sum
one_body = np.outer(i1, i1.conj()) + np.outer(i2, i2.conj())
one_body = np.kron(one_body, np.eye(2))
pair_projector = np.kron(one_body, one_body)
v_diag = two_body_diagonal(long_range)
projected = 0.0
for t1, t2 in itertools.product((0, 1), repeat=2):
    image = pair_projector @ (v_diag * determinant(f1, t1, f2, t2))
    projected += np.vdot(image, image).real
ordered = sum(spin_sum(*direct_exchange(f1, f2, a, b, long_range))
              for a in (i1, i2) for b in (i1, i2))
assert abs(projected - ordered / 2) < 1e-12

# contact interaction: equal amplitudes although the orbitals differ
Dc, Xc = direct_exchange(f1, f2, i1, i2, contact)
par_c, opp_c, _ = determinant_channels(f1, f2, i1, i2, contact)
assert abs(Dc) > 1e-3 and abs(Dc - Xc) < 1e-12
assert par_c < 1e-20 and abs(opp_c - 4 * abs(Dc)**2) < 1e-12

# parity-built orbitals: equal moduli but opposite sign
seed = rng.normal(size=(n_sites, 4))
even_a, even_b = np.linalg.qr(seed[:, :2] + seed[::-1, :2])[0].T
odd_a, odd_b = np.linalg.qr(seed[:, 2:] - seed[::-1, 2:])[0].T
mix_plus = (even_a + odd_a) / np.sqrt(2)
mix_minus = (even_a - odd_a) / np.sqrt(2)
parity_set = (even_b, odd_b, mix_plus, mix_minus, long_range)
Dp, Xp = direct_exchange(*parity_set)
par_p, opp_p, _ = determinant_channels(*parity_set)
assert abs(Dp) > 1e-5 and abs(Dp + Xp) < 1e-12
share_reversed = par_p / (par_p + opp_p)
assert abs(share_reversed - 2 / 3) < 1e-8

# ---------- two-band model ----------
gap = 0.8
mass_c, mass_v = 0.1, 0.2
coupling = 0.08
permittivity = 12.0
screening = 0.2
free_curvature = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
curv_c, curv_v = free_curvature / mass_c, free_curvature / mass_v
coulomb = const.e / const.epsilon_0 * 1e9 / permittivity


def bands(k):
    """Valence and conduction energies and cell-function coefficients."""
    h = np.array([[gap + curv_c * k**2, coupling * k],
                  [coupling * k, -curv_v * k**2]])
    energy, vec = np.linalg.eigh(h)
    valence = vec[:, 0] * np.sign(vec[1, 0])
    conduction = vec[:, 1] * np.sign(vec[0, 1])
    return energy[0], energy[1], valence, conduction


def screened(q):
    return coulomb / (q**2 + screening**2)


def bloch_amplitude(k_first, k_second, k_val, k_high):
    """Volume times amplitude; k_first fills the valence state."""
    f_vc = bands(k_val)[2] @ bands(k_first)[3]
    f_cc = bands(k_high)[3] @ bands(k_second)[3]
    return screened(k_first - k_val) * f_vc * f_cc, f_vc, f_cc


# Fourier transform of the screened potential by direct quadrature
for q in (0.5, 1.3):
    radial = quad(lambda r: np.exp(-screening * r), 0, np.inf,
                  weight='sin', wvar=q)[0]
    assert abs(coulomb * radial / q / screened(q) - 1) < 1e-6

# full real-space Bloch integrals on a ring, all Fourier terms retained
cell, n_cells, per_cell = 0.5, 60, 8
n_ring = n_cells * per_cell
ring_length = cell * n_cells
step = ring_length / n_ring
z = np.arange(n_ring) * step
ring_q = 2 * np.pi * np.fft.fftfreq(n_ring, d=step)
potential = np.fft.ifft(screened(ring_q)).real * n_ring / ring_length
index = np.arange(n_ring)
ring_v = potential[(index[:, None] - index[None, :]) % n_ring]


def bloch_wave(k, band):
    coeff = bands(k)[2 + band]
    periodic = (coeff[0] + 1j * coeff[1] * np.sqrt(2)
                * np.sin(2 * np.pi * z / cell))
    return np.exp(1j * k * z) * periodic / np.sqrt(ring_length)


ka, kb, kv, kh = 2 * np.pi / ring_length * np.array([2, 3, -4, 9])
ring_D, ring_X = direct_exchange(bloch_wave(kv, 0), bloch_wave(kh, 1),
                                 bloch_wave(ka, 1), bloch_wave(kb, 1), ring_v)
ring_D, ring_X = [val * step**2 * ring_length for val in (ring_D, ring_X)]
dev_D = abs(ring_D / bloch_amplitude(ka, kb, kv, kh)[0] - 1)
dev_X = abs(ring_X / bloch_amplitude(kb, ka, kv, kh)[0] - 1)
# neglected reciprocal-lattice terms are of order (q * cell / 2 pi)^2
assert max(dev_D, dev_X) < 0.02


def hole_wave_number(centre, split):
    def mismatch(h):
        return (bands(centre + split / 2)[1] + bands(centre - split / 2)[1]
                - bands(-h)[0] - bands(2 * centre + h)[1])
    return brentq(mismatch, 0.0, 6.0, xtol=1e-13)


def kinetic(centre, split):
    h = hole_wave_number(centre, split)
    return (bands(centre + split / 2)[1] + bands(centre - split / 2)[1]
            - 2 * gap - bands(-h)[0])


def cheapest_event(split):
    best = minimize_scalar(lambda c: kinetic(c, split), bounds=(0.1, 0.8),
                           method='bounded', options={'xatol': 1e-7})
    centre = best.x
    h = hole_wave_number(centre, split)
    k1, k2 = centre + split / 2, centre - split / 2
    direct, f_vc, f_cc = bloch_amplitude(k1, k2, -h, k1 + k2 + h)
    exchange = bloch_amplitude(k2, k1, -h, k1 + k2 + h)[0]
    total = spin_sum(direct, exchange)
    return dict(energy=best.fun, k1=k1, k2=k2, h=h, D=direct, X=exchange,
                f_vc=f_vc, f_cc=f_cc, S=total,
                share=2 * (direct - exchange)**2 / total,
                ratio=total / (4 * (direct**2 + exchange**2)))


# the threshold event has equal initial wave vectors
free_split = minimize_scalar(lambda d: cheapest_event(d)['energy'],
                             bounds=(-0.3, 0.4), method='bounded',
                             options={'xatol': 1e-4})
assert abs(free_split.x) < 0.01
threshold = cheapest_event(0.0)
edge_c = curv_c + coupling**2 / gap
edge_v = curv_v + coupling**2 / gap
mu = edge_v / edge_c
parabolic_threshold = gap * mu / (1 + mu)
# band-edge masses differ from those at finite k by about two percent
assert abs(threshold['energy'] / parabolic_threshold - 1) < 0.03
assert abs(threshold['k1'] / (mu * threshold['h']) - 1) < 0.06
assert threshold['share'] < 1e-12 and abs(threshold['ratio'] - 0.5) < 1e-12

# exchange symmetry and quadratic onset of the parallel-spin share
plus, minus = cheapest_event(0.1), cheapest_event(-0.1)
assert abs(plus['D'] / minus['X'] - 1) < 1e-5
onset_ratio = plus['share'] / cheapest_event(0.05)['share']
assert abs(onset_ratio - 4) < 0.2

# ---------- printed results ----------
print("SMALL GRID, interaction in arbitrary units")
print(f"D = {D.real:.5f} {D.imag:+.5f} i")
print(f"X = {X.real:.5f} {X.imag:+.5f} i")
print(f"parallel-spin sum = {par:.6f}")
print(f"opposite-spin sum = {opp:.6f}")
print(f"spin sum S = {par + opp:.6f}")
print(f"contact case: |D| = {abs(Dc):.5f}, |D-X| = {abs(Dc - Xc):.1e}")
print(f"contact case: parallel-spin sum = {par_c:.1e}")
print(f"X = -D case: parallel-spin share = {share_reversed:.4f}")
print("TWO-BAND MODEL, inputs")
print(f"gap = {gap:.2f} eV")
print(f"diagonal masses = {mass_c:.2f}, {mass_v:.2f} free-electron masses")
print(f"interband coupling = {coupling:.2f} eV nm")
print(f"relative permittivity = {permittivity:.1f}")
print(f"inverse screening length = {screening:.2f} 1/nm")
print(f"e^2/(eps0 eps_r) = {coulomb:.4f} eV nm")
print("THRESHOLD EVENT")
print(f"band-edge mass ratio mc/mv = {mu:.4f}")
print(f"threshold, parabolic formula = {parabolic_threshold:.4f} eV")
print(f"threshold, two-band model = {threshold['energy']:.4f} eV")
print(f"k1 = k2 = {threshold['k1']:.4f} 1/nm")
print(f"hole wave number h = {threshold['h']:.4f} 1/nm")
print(f"momentum transfer q = {threshold['k1'] + threshold['h']:.4f} 1/nm")
print(f"valence-conduction overlap = {threshold['f_vc']:.5f}")
print(f"conduction-conduction overlap = {threshold['f_cc']:.5f}")
print(f"D*volume = X*volume = {threshold['D']:.5f} eV nm^3")
print(f"S*volume^2 = {threshold['S']:.6f} eV^2 nm^6")
print("EVENTS WITH k1-k2 = delta")
for split in (0.0, 0.1, 0.2, 0.4):
    ev = cheapest_event(split)
    excess = 1000 * (ev['energy'] - threshold['energy'])
    print(f"delta = {split:.1f} 1/nm: excess energy = {excess:.2f} meV")
    print(f"  D, X times volume = {ev['D']:.5f}, {ev['X']:.5f} eV nm^3")
    print(f"  S*volume^2 = {ev['S']:.6f} eV^2 nm^6")
    print(f"  parallel share = {100 * ev['share']:.3f} %,"
          f" S/(no interference) = {ev['ratio']:.4f}")
thermal = 1000 * const.k * 300 / const.e
print(f"thermal energy at 300 K = {thermal:.2f} meV")
print(f"share(0.10)/share(0.05) = {onset_ratio:.3f}")
print(f"ring test, neglected part of D = {100 * dev_D:.3f} %")
print(f"ring test, neglected part of X = {100 * dev_X:.3f} %")
print("every check passed")
```

Output:

```
SMALL GRID, interaction in arbitrary units
D = -0.00343 -0.03212 i
X = -0.00712 -0.00326 i
parallel-spin sum = 0.001692
opposite-spin sum = 0.002209
spin sum S = 0.003901
contact case: |D| = 0.02945, |D-X| = 1.7e-18
contact case: parallel-spin sum = 2.9e-70
X = -D case: parallel-spin share = 0.6667
TWO-BAND MODEL, inputs
gap = 0.80 eV
diagonal masses = 0.10, 0.20 free-electron masses
interband coupling = 0.08 eV nm
relative permittivity = 12.0
inverse screening length = 0.20 1/nm
e^2/(eps0 eps_r) = 1.5079 eV nm
THRESHOLD EVENT
band-edge mass ratio mc/mv = 0.5103
threshold, parabolic formula = 0.2703 eV
threshold, two-band model = 0.2725 eV
k1 = k2 = 0.4184 1/nm
hole wave number h = 0.8351 1/nm
momentum transfer q = 1.2535 1/nm
valence-conduction overlap = 0.09250
conduction-conduction overlap = 0.99983
D*volume = X*volume = 0.08655 eV nm^3
S*volume^2 = 0.029964 eV^2 nm^6
EVENTS WITH k1-k2 = delta
delta = 0.0 1/nm: excess energy = 0.00 meV
  D, X times volume = 0.08655, 0.08655 eV nm^3
  S*volume^2 = 0.029964 eV^2 nm^6
  parallel share = 0.000 %, S/(no interference) = 0.5000
delta = 0.1 1/nm: excess energy = 2.58 meV
  D, X times volume = 0.08288, 0.08993 eV nm^3
  S*volume^2 = 0.030010 eV^2 nm^6
  parallel share = 0.331 %, S/(no interference) = 0.5017
delta = 0.2 1/nm: excess energy = 10.30 meV
  D, X times volume = 0.07899, 0.09292 eV nm^3
  S*volume^2 = 0.030136 eV^2 nm^6
  parallel share = 1.289 %, S/(no interference) = 0.5065
delta = 0.4 1/nm: excess energy = 41.21 meV
  D, X times volume = 0.07083, 0.09751 eV nm^3
  S*volume^2 = 0.030475 eV^2 nm^6
  parallel share = 4.671 %, S/(no interference) = 0.5245
thermal energy at 300 K = 25.85 meV
share(0.10)/share(0.05) = 3.973
ring test, neglected part of D = 0.048 %
ring test, neglected part of X = 0.219 %
every check passed
```
